\section*{Lateral Depletion of a Balanced 4H-SiC Superjunction}

\section{Problem}

A superjunction drift region consists of alternating n and p columns. Each column has width $W=2\,\mu\mathrm{m}$, so the repeat distance is $2W=4\,\mu\mathrm{m}$. Donors in the n columns and acceptors in the p columns have the same density, $N=5\times10^{16}\,\mathrm{cm^{-3}}$. The material is 4H-SiC with lateral relative permittivity 9.7.

Find the total potential between neighbouring column centres when lateral depletion is complete, and the peak lateral field at that point. Then find how far mobile carriers, the built-in potential, the vertical field, column ends and charge imbalance alter the picture.

Let $q>0$ be the elementary charge and $\varepsilon=9.7\,\varepsilon_0$. The coordinate $x$ runs from an n-column centre at $x=0$, through the junction at $x=d=W/2$, to a p-column centre at $x=W$. The wafer normal is taken along the crystal $c$ axis, so the lateral field is perpendicular to $c$. ``Total'' potential means that the built-in part is included.

\section{First estimate by scaling}

Gauss's law makes a field of order charge density times length divided by permittivity. Taking the column width as the length gives
\begin{equation}
E_{\rm est}=\frac{qNW}{\varepsilon},\qquad
V_{\rm est}=E_{\rm est}W=\frac{qNW^2}{\varepsilon}.
\end{equation}
The charge density is $qN=8.011\times10^{-3}\,\mathrm{C/cm^3}$ and the permittivity is $8.589\times10^{-13}\,\mathrm{F/cm}$. Their ratio is
\begin{equation}
\frac{qN}{\varepsilon}=93.27\,\mathrm{V/\mu m^2}.
\end{equation}
Since $100\,\mathrm{V/\mu m}=1\,\mathrm{MV/cm}$, the estimates are $E_{\rm est}=1.87\,\mathrm{MV/cm}$ and $V_{\rm est}=373\,\mathrm{V}$. Scaling fixes the dependence on $N$, $W$ and $\varepsilon$, but not the numerical factors.

\section{Exact solution in the depletion approximation}

\subsection{Partial depletion}

In this approximation, depleted material contains ionized dopants and no mobile carriers, while the remaining material is neutral. Let depletion extend a distance $w$ into the n column and $w_p$ into the p column. Zero field outside the depleted layer requires zero total charge within it:
\begin{equation}
qNw-qNw_p=0\quad\Rightarrow\quad w_p=w.
\end{equation}
On the n side the field starts from zero at $x=d-w$. Integrating $dE_x/dx=qN/\varepsilon$ gives
\begin{equation}
E_x=\frac{qN}{\varepsilon}\,[x-(d-w)],\qquad
E_{\rm peak}=\frac{qNw}{\varepsilon}.
\end{equation}
On the p side it falls back to zero over an equal distance. The potential drop is the area of a triangle with base $2w$:
\begin{equation}
V=\tfrac12(2w)E_{\rm peak}=\frac{qNw^2}{\varepsilon},
\qquad w=\sqrt{\frac{\varepsilon V}{qN}}.
\end{equation}
For $V=40\,\mathrm{V}$ this gives $w=0.655\,\mu\mathrm{m}$ and $E_{\rm peak}=0.611\,\mathrm{MV/cm}$. A neutral strip remains in each column.

\subsection{Complete depletion}

Each column has a junction on both sides. The two depleted layers meet when each has depth $w=d=W/2$. Therefore
\begin{align}
E_m&=\frac{qNd}{\varepsilon}=\frac{qNW}{2\varepsilon},\\
V_{\rm dep}&=\frac{qNd^2}{\varepsilon}
=\frac{qNW^2}{4\varepsilon}=\frac{E_mW}{2}.
\end{align}
With the stated values,
\begin{align}
E_m&=93.27\times1\,\mathrm{V/\mu m}=0.933\,\mathrm{MV/cm},\\
V_{\rm dep}&=93.27\times1^2\,\mathrm{V}=93.3\,\mathrm{V}.
\end{align}

\section{Comparison of the two}

The scaling field is twice the exact one, because only half a column's charge sends its flux through a given junction. The scaling potential is four times the exact one: one factor of two comes from the field, and the other from replacing a triangular profile by a uniform one.

The meaning of the width matters equally. If $2\,\mu\mathrm{m}$ were the repeat distance, each column would be $1\,\mu\mathrm{m}$ wide, and the results would be $23.3\,\mathrm{V}$ and $0.466\,\mathrm{MV/cm}$.

At fixed $NW$ the peak lateral field is fixed, while $V_{\rm dep}$ is proportional to $W$. Narrower columns can then carry higher doping without a higher lateral field. Here $NW=10^{13}\,\mathrm{cm^{-2}}$.

\section{Mobile carriers and applied bias}

\subsection{How empty is the centre?}

The depletion approximation has a sharp edge; thermal carriers do not. Consider the n column, neglect minority carriers, and assume complete ionization, Boltzmann statistics and a flat electron quasi-Fermi level. Let $\psi_n$ be the potential at which the electron density would be $N$, let $V_T=k_BT/q$, and define $u=(\psi_n-\psi)/V_T$. The electron density is $Ne^{-u}$. Poisson's equation becomes
\begin{equation}
L_D^2\frac{d^2u}{dx^2}=1-e^{-u},\qquad
L_D=\sqrt{\frac{\varepsilon V_T}{qN}}.
\end{equation}
At 300 K, $V_T=0.02585\,\mathrm{V}$ and $L_D=16.65\,\mathrm{nm}$.

Set $s=x/L_D$ and $D=d/L_D=60.07$. Symmetry gives $u'(0)=0$. Two integrations, with the order of the double integral exchanged, give
\begin{equation}
u(D)=u_0+\frac{D^2}{2}-\int_0^D(D-s)e^{-u(s)}\,ds,
\label{twice}
\end{equation}
where $u_0=u(0)$. Let $V$ now be the potential difference between the neutral references of the two columns. Symmetry puts half of it on each side, so $u(D)=V/(2V_T)$. At $V=V_{\rm dep}$ this equals $D^2/2$, and \eqref{twice} reduces to
\begin{equation}
u_0=\int_0^D(D-s)e^{-u(s)}\,ds.
\end{equation}
For small $e^{-u_0}$, the curvature of $u$ is nearly one, so $u\simeq u_0+s^2/2$. The integrand is negligible at $s=D$, and the upper limit may be sent to infinity:
\begin{equation}
u_0e^{u_0}\simeq D\int_0^\infty e^{-s^2/2}ds
-\int_0^\infty s e^{-s^2/2}ds
=D\sqrt{\frac{\pi}{2}}-1.
\end{equation}
The right side is 74.3, so $u_0\simeq3.16$ and the carrier fraction at the centre is $e^{-u_0}\simeq0.0425$. Numerical solution of the nonlinear equation gives 0.042. Thus, with complete ionization, ``complete depletion'' at $V_{\rm dep}$ leaves about 4\% of the carriers at the centre. Reducing this to 1\% takes a further $0.2\,\mathrm{V}$. Incomplete ionization, considered below for the built-in potential, changes these fractions, most strongly in the p column.

The field correction follows from multiplying $u''=1-e^{-u}$ by $u'$ and integrating from the centre:
\begin{equation}
\tfrac12(u')^2=u-u_0+e^{-u}-e^{-u_0}.
\end{equation}
At the junction $u=D^2/2=1804$, and $e^{-u}$ is negligible. The field is therefore $E_m$ times $\sqrt{1-(u_0+e^{-u_0})/1804}$, about 0.09\% below $E_m$. The nonlinear solution gives $0.9319\,\mathrm{MV/cm}$, in agreement. At the partial potential of 40 V it gives $0.6104\,\mathrm{MV/cm}$, against $0.6108\,\mathrm{MV/cm}$ from the sharp-edge formula.

\subsection{Subtracting the built-in potential}

The applied reverse bias is $V_R=V_{\rm dep}-V_{\rm bi}$. In neutral n material the Fermi level lies $k_BT\ln(N_c/n)$ below the conduction band; in neutral p material it lies $k_BT\ln(N_v/p)$ above the valence band. Subtracting both distances from the gap gives
\begin{equation}
V_{\rm bi}=\frac{E_g}{q}-V_T\ln\frac{N_c}{n}-V_T\ln\frac{N_v}{p}.
\end{equation}
Not all dopants are ionized in neutral material. For a donor of depth $\Delta$ and degeneracy $g$, occupation statistics and neutrality give
\begin{equation}
\frac{n^2}{N-n}=\frac{N_c}{g}e^{-\Delta/k_BT},
\end{equation}
with the corresponding equation for holes. Rough parameters are $E_g=3.26\,\mathrm{eV}$, $N_c=1.7\times10^{19}$ and $N_v=2.5\times10^{19}\,\mathrm{cm^{-3}}$, donor and acceptor depths 0.10 and 0.20 eV, and degeneracies 2 and 4. They give $n\approx4.1\times10^{16}$ and $p\approx1.0\times10^{16}\,\mathrm{cm^{-3}}$, hence
\begin{equation}
V_{\rm bi}\approx3.26-0.16-0.20=2.9\,\mathrm{V}.
\end{equation}
The applied lateral bias is about $90.4\,\mathrm{V}$. At 450 K, with band densities scaled as $T^{3/2}$ and the gap reduced by $0.3\,\mathrm{meV/K}$, $V_{\rm bi}$ is about 2.7 V. Temperature therefore moves the required bias by only about 0.2 V in this model.

\section{Vertical field and column ends}

\subsection{Away from the ends}

Let $y=0$ be the p-side contact and $y=L$ the n-side contact, with potentials 0 and $V_D$. Take $L=10\,\mu\mathrm{m}$ and $V_D=1500\,\mathrm{V}$. In depleted columns the charge is fixed and Poisson's equation is linear. A uniform vertical field of magnitude $E_0=V_D/L=1.5\,\mathrm{MV/cm}$ can therefore be added to the lateral solution. At the junction,
\begin{equation}
|\mathbf E|=\sqrt{E_0^2+E_m^2}
=\sqrt{1.5^2+0.933^2}=1.77\,\mathrm{MV/cm}.
\end{equation}

\subsection{At a contact}

A contact is an equipotential, so the lateral variation of potential must vanish there. Expand the column charge in cosines with $k_m=(2m+1)\pi/W$. The coefficient is
\begin{align}
\rho_m&=\frac{2qN}{W}\left[\int_0^d\cos k_mx\,dx
-\int_d^W\cos k_mx\,dx\right]\nonumber\\
&=\frac{4qN\sin k_md}{Wk_m}
=\frac{4qN}{\pi}\frac{(-1)^m}{2m+1},
\end{align}
because $\sin k_mW=0$. The constant term vanishes by balance, and the even harmonics vanish because their sine at $d$ is zero. Poisson's equation gives a lateral potential with coefficients $\rho_m/(\varepsilon k_m^2)$.

Near $y=0$, each term is cancelled at the contact by adding
\begin{equation}
-\frac{\rho_m}{\varepsilon k_m^2}\cos(k_mx)e^{-k_my},
\end{equation}
which satisfies Laplace's equation. The other contact has negligible influence here, since $e^{-\pi L/W}\approx10^{-7}$. The added terms change $\partial\Phi/\partial y$ at $x=y=0$ by
\begin{align}
\Delta E&=\sum_{m=0}^{\infty}\frac{\rho_m}{\varepsilon k_m}
=\frac{4qNW}{\pi^2\varepsilon}
\sum_{m=0}^{\infty}\frac{(-1)^m}{(2m+1)^2}\nonumber\\
&=\frac{8G}{\pi^2}E_m=0.742\,E_m=0.693\,\mathrm{MV/cm}.
\end{align}
Here $G=0.916$, Catalan's constant, is the value of the alternating sum. The vertical field at the n-column centre on the p-side contact is then $1.5+0.693=2.19\,\mathrm{MV/cm}$. At $y=L$ the decaying terms have the opposite $y$ derivative, while $\cos k_mW=-1$; the same high field appears at the p-column centre.

A two-dimensional finite-difference solution with these contacts gives $\Delta E=0.692\,\mathrm{MV/cm}$ and a largest field of $2.19\,\mathrm{MV/cm}$, located at a column end. At mid-height it gives a centre-to-centre potential of $93.2\,\mathrm{V}$ and a junction lateral field of $0.932\,\mathrm{MV/cm}$.

\subsection{A condition on complete depletion}

At the p-column centre on the p-side contact, the vertical field is $E_0-\Delta E$. If this were negative, the potential inside the column would fall below that of the contact and form a pocket for holes. The fully depleted solution therefore requires
\begin{equation}
E_0\geq\Delta E,\qquad V_D\geq0.693\,\mathrm{MV/cm}\times10\,\mu\mathrm{m}
\approx693\,\mathrm{V}.
\end{equation}
This is a necessary condition for these flat contacts. It shows why $V_{\rm dep}$, a local lateral potential, is not the drain voltage that empties the entire structure. The bound marks only the disappearance of the last pocket at the column end. Just below it the pocket is too shallow to matter: at 680 V the potential of the fully depleted solution dips only about 8 mV below that of the contact, less than $V_T$. At 1500 V the computed interior potential lies between the contact potentials, so there is no such pocket.

Permittivity anisotropy changes the end field slightly. With vertical permittivity $\varepsilon_\parallel$, the source-free equation is $\varepsilon\Phi_{xx}+\varepsilon_\parallel\Phi_{yy}=0$. The decay constant becomes $k_m\sqrt{\varepsilon/\varepsilon_\parallel}$, and $\Delta E$ acquires the same square-root factor. For a rough vertical relative permittivity of 10, it falls to $0.682\,\mathrm{MV/cm}$.

\section{Charge imbalance}

Let the acceptor density be $N(1+\delta)$ and keep the donor density, geometry and $V_D$ fixed. The permittivity is again taken as isotropic, with the lateral value $\varepsilon$. The charge averaged over one n half-column and one p half-column is
\begin{equation}
\langle\rho\rangle=\frac{qNd-qN(1+\delta)d}{W}
=-\frac{qN\delta}{2}.
\end{equation}
The average of $\Phi_{xx}$ vanishes because the lateral field is zero at both centres. Hence
\begin{equation}
\frac{d^2\langle\Phi\rangle}{dy^2}=\frac{qN\delta}{2\varepsilon},
\qquad
\Delta\langle E_y\rangle=\frac{qN\delta L}{2\varepsilon},
\end{equation}
where the second expression is the end-to-end change in field magnitude. For $\delta=0.05$ it is
\begin{equation}
\frac{93.27\times0.05\times10}{2}\,\mathrm{V/\mu m}
=0.233\,\mathrm{MV/cm}.
\end{equation}
Fixed $V_D$ keeps the mean at $E_0$, so the averaged field is lowered by 0.117 MV/cm at the p side and raised by the same amount at the n side. The charge step between columns also grows by the factor $1+\delta/2$, which scales $\Delta E$. The field at the p-column centre on the n-side contact becomes
\begin{equation}
1.5+0.117+1.025\times0.693=2.33\,\mathrm{MV/cm}.
\end{equation}
The two-dimensional solution gives the same value to this precision. Away from the ends, the same factor $1+\delta/2$ raises the lateral field at the junction and the centre-to-centre potential by only 2.5\%. The averaged vertical field accumulates the excess charge over the full drift length and shifts by about 8\% of $E_0$ at each end.

\section{Avalanche and tunnelling}

Let a carrier create $\alpha=a e^{-b/E}$ pairs per unit path length, with the same coefficient for electrons and holes. This is a simplification: the values used below are hole coefficients, the larger of the two in 4H-SiC. The electron and hole of a new pair move in opposite directions, so together they cover one full crossing wherever the pair was created. If a full crossing creates $I$ pairs on average, each pair therefore produces $I$ more, and successive generations form the series $1+I+I^2+\cdots$, which diverges at $I=1$. For the lateral triangular field, put $t=x/d$ on one side and count both sides:
\begin{equation}
I=2ad\int_0^1e^{-b/(E_mt)}dt
=Wa\int_1^\infty\frac{e^{-bv/E_m}}{v^2}dv
=Wa\,E_2(b/E_m).
\end{equation}
The substitution is $v=1/t$, and the last integral defines the exponential integral $E_2$. Rough values perpendicular to $c$, $a=3\times10^7\,\mathrm{cm^{-1}}$ and $b=16\,\mathrm{MV/cm}$, give $I\approx10^{-5}$. The lateral field alone is far from avalanche.

The vertical field is more demanding. Along the n-column centre line, rough values parallel to $c$, $a=3\times10^8\,\mathrm{cm^{-1}}$ and $b=25\,\mathrm{MV/cm}$, give $I\approx0.09$ in the balanced cell. A uniform field of 1.5 MV/cm would give about 0.017, so the enhanced end field supplies most of the integral. This one line does not establish the breakdown voltage. Along $c$, electrons ionize roughly a hundred times less than holes at these fields, so $I=1$ with hole coefficients is reached below the true breakdown voltage. Field lines that cross the junction see the tilted 1.77 MV/cm field, partly along the easier direction perpendicular to $c$. They give an integral of comparable size and can be the more critical paths once the two carriers are treated separately. Edge termination is not covered.

For tunnelling across the gap, use a two-band barrier with energy $\epsilon=qE_mz$ at depth $z$ and decay constant $\sqrt{2m\epsilon(1-\epsilon/E_g)}/\hbar$. With $t=\epsilon/E_g$, the exponent is
\begin{equation}
S=\frac{2E_g}{qE_m}\frac{\sqrt{2mE_g}}{\hbar}
\int_0^1\sqrt{t(1-t)}\,dt
=\frac{\pi\sqrt{2m}\,E_g^{3/2}}{4\hbar qE_m}.
\end{equation}
The integral is $\pi/8$, the area of a half-disc of radius $1/2$. For a rough mass of 0.3 electron masses, the tunnelling distance is 35 nm and $S\approx139$. The factor $e^{-S}$ is about $10^{-60}$, so ideal band-to-band tunnelling in the lateral field is negligible. At the column-end field of 2.19 MV/cm the same formula gives $S\approx59$, still negligible. The gap of 4H-SiC is indirect, so this direct two-band barrier gives only the order of the exponent. Defect-assisted leakage is outside this estimate.

\section{Relation to a real device}

The drift length and voltage place the example in the regime of a kilovolt-class SiC switch. Breakdown fields along $c$ in such material are roughly 2 to 3 MV/cm, depending on doping and geometry; perpendicular to $c$ they are about a quarter lower. The lateral peak of 0.93 MV/cm is well below that range, but the column-end field of 2.19 MV/cm is within it. That peak is local: its excess over the mean vertical field decays over about $W/\pi\approx0.6\,\mu\mathrm{m}$, so it is a warning and not by itself a breakdown criterion. Real columns are not perfectly balanced; a 5\% acceptor excess raises the largest model field by about 6\%, to 2.33 MV/cm. Tapered columns, graded contacts, surface charge, wafer off-cut and crystal defects are also left out. The lateral result thus supports a first choice of $N$ and $W$. Because $\Delta E$ is proportional to $NW$, that choice must then be checked against the column-end field and against the tilted field at the junction, and the voltage rating requires the vertical and edge fields as well. The numerical output lists the main values.

\section*{Calculated quantities}
\begin{verbatim}
Width of each column: 2 um
Doping of each column: 5e+16 cm^-3
Lateral relative permittivity: 9.7
Temperature: 300 K
Elementary charge: 1.602177e-19 C
Vacuum permittivity: 8.854188e-14 F/cm
Lateral permittivity: 8.5886e-13 F/cm
Charge density qN: 0.0080109 C/cm^3
Potential curvature qN/eps: 93.274 V/um^2
Peak lateral field: 0.93274 MV/cm
Total lateral depletion potential: 93.274 V
If 2 um is pitch: potential: 23.318 V
If 2 um is pitch: field: 0.46637 MV/cm
Partial-depletion test potential: 40 V
Partial depth per side: 0.65486 um
Partial peak field, formula: 0.61082 MV/cm
Partial peak field, nonlinear: 0.61042 MV/cm
Thermal voltage: 0.025852 V
Debye length: 16.648 nm
Peak field at V_dep, nonlinear: 0.93191 MV/cm
Centre carrier fraction, nonlinear: 0.042
Centre carrier fraction, estimate: 0.0425
Extra potential for 1% at centre: 0.2 V
Neutral electron density, rough: 4.1e+16 cm^-3
Neutral hole density, rough: 1e+16 cm^-3
Built-in potential at 300 K, rough: 2.9 V
Built-in potential at 450 K, rough: 2.68 V
Applied depletion bias at 300 K: 90.4 V
Drift length: 10 um
Vertical potential drop: 1500 V
Mean vertical field: 1.5 MV/cm
2D centre-to-centre potential: 93.2 V
2D junction lateral field: 0.9321 MV/cm
Total field at junction: 1.766 MV/cm
Column-end extra field, formula: 0.6925 MV/cm
Column-end extra field, 2D: 0.6922 MV/cm
Largest field in balanced 2D cell: 2.192 MV/cm
Vertical relative permittivity, rough: 10
End extra with anisotropy: 0.682 MV/cm
Acceptor excess: 5 %
End-to-end mean field change: 0.2332 MV/cm
Largest field with imbalance: 2.326 MV/cm
Lateral ionization a, rough: 3e+07 cm^-1
Lateral ionization b, rough: 16 MV/cm
Lateral ionization integral: 1.1e-05
Vertical ionization a, rough: 3e+08 cm^-1
Vertical ionization b, rough: 25 MV/cm
n-centre-line ionization integral: 0.089
Band gap at 300 K, rough: 3.26 eV
Tunnelling mass, rough: 0.3 electron masses
Tunnelling distance: 35 nm
Tunnelling exponent: 139
\end{verbatim}
